# Covariant kernel regression for shielding tensors with a pseudovector rank 1 part: a program that tests the result

```python
"""Covariant kernel regression of nuclear shielding tensors.

Result under test: with E = mu_i sigma_ij B_j, a geometry map Q in O(3) gives
sigma -> Q sigma Q^T. The rank 0 and rank 2 parts carry no determinant; the
antisymmetric part a_k = eps_kij sigma_ij / 2 becomes det(Q) Q a (pseudovector).
The O(3)-averaged kernel K_rank(A,B) = integral rho_rank(Q) k(A,QB) dQ equals a
finite sum of products of covariant features, and regression inherits the law.

Symbols: A, B  neighbour positions relative to the target nucleus (angstrom)
         v_n   radial-channel vectors, T_n traceless radial-channel tensors
         rho   representation of O(3) on one rank of the shielding tensor
Reference shieldings: PBE/6-31G, gauge origin at the target nucleus, in ppm.
This small basis serves to test the method. Shieldings, orbital gaps and
correlation shifts are far from basis-converged: for the water example a larger
basis makes the isotropic correlation shift much smaller and reverses the sign
of the shift in a_z.
"""
import numpy as np
from scipy import constants, linalg
from pyscf import gto, dft

ALPHA2_PPM = constants.fine_structure**2 * 1e6
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
CENTRES = np.array([0.8, 1.2])     # radial channel centres, angstrom
WIDTH = 0.25                       # radial channel width, angstrom
LENGTH = 1.0                       # length scale in invariant space
RIDGE = 1e-6
EYE = np.eye(3)
rng = np.random.default_rng(7)

# Orthonormal bases of the three ranks inside the space of 3x3 matrices
LEVI = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LEVI[i, j, k], LEVI[i, k, j] = 1.0, -1.0


def symmetric_unit(i, j):
    m = np.zeros((3, 3))
    m[i, j] = m[j, i] = 1 / np.sqrt(2)
    return m


RANK = {
    0: (EYE / np.sqrt(3)).reshape(1, 9),
    1: (LEVI / np.sqrt(2)).reshape(3, 9),
    2: np.array([symmetric_unit(0, 1), symmetric_unit(1, 2),
                 symmetric_unit(0, 2),
                 np.diag([1, -1, 0]) / np.sqrt(2),
                 np.diag([-1, -1, 2]) / np.sqrt(6)]).reshape(5, 9)}


def rep(rank, q):
    return RANK[rank] @ np.kron(q, q) @ RANK[rank].T


def part(rank, sigma):
    return RANK[rank] @ sigma.reshape(9)


def random_orthogonal(det):
    q, r = np.linalg.qr(rng.normal(size=(3, 3)))
    q = q * np.sign(np.diag(r))
    return q if np.linalg.det(q) * det > 0 else -q


# ---------------------------------------------------------------- kernels
def describe(env):
    dist = np.linalg.norm(env, axis=1)
    unit = env / dist[:, None]
    g = np.exp(-(dist[:, None] - CENTRES)**2 / (2 * WIDTH**2))
    v = g.T @ unit
    t = np.einsum("jn,ja,jb->nab", g, unit, unit)
    t -= g.sum(0)[:, None, None] * EYE / 3
    pairs = np.einsum("na,mb->nmab", v, v).reshape(-1, 9)
    feats = np.vstack([EYE.reshape(1, 9) / np.sqrt(3), t.reshape(-1, 9), pairs])
    inv = np.concatenate([g.sum(0), (v @ v.T)[np.triu_indices(len(v))]])
    return {"v": v, "t": t, "f": feats, "inv": inv}


def scalar_kernel(a, b):
    return np.exp(-np.sum((a["inv"] - b["inv"])**2) / (2 * LENGTH**2))


def bare_block(rank, a, b):
    u = RANK[rank]
    return (a["f"] @ u.T).T @ (b["f"] @ u.T) / (2 * rank + 1)


def make_block(rank):
    return lambda a, b: scalar_kernel(a, b) * bare_block(rank, a, b)


def polar_block(a, b):
    return scalar_kernel(a, b) * a["v"].T @ b["v"] / 3


def gram(block, rows, cols):
    return np.block([[block(a, b) for b in cols] for a in rows])


def fit_predict(block, train, targets, query):
    k = gram(block, train, train)
    coef = np.linalg.solve(k + RIDGE * np.eye(len(k)), targets.ravel())
    return (gram(block, query, train) @ coef).reshape(len(query), -1)


def haar_rotations(n_angle=8, n_beta=4):
    """Quadrature on SO(3), exact for the low polynomial degrees used here."""
    def rz(x):
        return np.array([[np.cos(x), -np.sin(x), 0],
                         [np.sin(x), np.cos(x), 0], [0, 0, 1.0]])
    nodes, weights = np.polynomial.legendre.leggauss(n_beta)
    angles = 2 * np.pi * np.arange(n_angle) / n_angle
    out = []
    for c, w in zip(nodes, weights):
        s = np.sqrt(1 - c * c)
        ry = np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]])
        for x in angles:
            for y in angles:
                out.append((w / (2 * n_angle**2), rz(x) @ ry @ rz(y)))
    return out


# Averaged kernel from its definition against the feature formula
env_a = rng.uniform(-1.0, 1.0, (4, 3))
env_b = rng.uniform(-1.0, 1.0, (4, 3))
des_a, des_b, des_minus = describe(env_a), describe(env_b), describe(-env_a)
average = {r: np.zeros((2 * r + 1, 2 * r + 1)) for r in RANK}
proper_only = np.zeros((3, 3))
proper_only_inverted = np.zeros((3, 3))
for w, q in haar_rotations():
    for sign in (1, -1):
        moved = describe(env_b @ (sign * q).T)
        s = np.sum(des_a["v"] * moved["v"])
        base = 1 + np.sum(des_a["t"] * moved["t"]) + s**2
        for r in RANK:
            average[r] += 0.5 * w * base * rep(r, sign * q)
        if sign == 1:
            s_inv = np.sum(des_minus["v"] * moved["v"])
            proper_only += w * q * (s + s**2)
            proper_only_inverted += w * q * (s_inv + s_inv**2)
haar_error = max(np.abs(average[r] - bare_block(r, des_a, des_b)).max()
                 for r in RANK)
assert haar_error < 1e-11
assert np.abs(average[1]).max() > 1e-5
polar_leak = proper_only - proper_only_inverted
assert np.allclose(polar_leak, 2 * des_a["v"].T @ des_b["v"] / 3, atol=1e-11)
assert np.abs(polar_leak).max() > 1e-3

# Two-sided covariance, and the representation carried by the rank 1 part
kernel_error = 0.0
for det_s, det_t in ((1, -1), (-1, 1), (-1, -1), (1, 1)):
    qs, qt = random_orthogonal(det_s), random_orthogonal(det_t)
    assert np.allclose(rep(1, qs), np.linalg.det(qs) * qs, atol=1e-12)
    moved_a, moved_b = describe(env_a @ qs.T), describe(env_b @ qt.T)
    for r in RANK:
        left = make_block(r)(moved_a, moved_b)
        right = rep(r, qs) @ make_block(r)(des_a, des_b) @ rep(r, qt).T
        kernel_error = max(kernel_error, np.abs(left - right).max())
assert kernel_error < 1e-11

# Positivity on random environments
sample = [describe(rng.uniform(-1, 1, (4, 3))) for _ in range(12)]
lowest = min(np.linalg.eigvalsh(gram(make_block(r), sample, sample)).min()
             for r in RANK)
assert lowest > -1e-10

# Linear inversion-symmetric site: rank 1 features vanish, rank 2 ones survive
centro = describe(np.array([[0, 0, 0.95], [0, 0, -0.95]]))
assert np.abs(centro["f"] @ RANK[1].T).max() < 1e-12
centro_rank2 = np.linalg.norm(centro["f"] @ RANK[2].T)
assert centro_rank2 > 0.1


# ------------------------------------------------- density functional data
def run_scf(symbols, xyz, xc, level):
    mol = gto.M(atom=[(s, x.tolist()) for s, x in zip(symbols, xyz)],
                basis="6-31g", unit="Angstrom", verbose=0)
    mf = dft.RKS(mol)
    mf.xc = xc
    mf.grids.level = level
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def magnetic_integrals(mf):
    """Real antisymmetric matrices of r x grad and (r/r^3) x grad, and the
    diamagnetic tensor, all about atom 0 and all by quadrature."""
    mol, w = mf.mol, mf.grids.weights
    ao = dft.numint.eval_ao(mol, mf.grids.coords, deriv=1)
    r = mf.grids.coords - mol.atom_coord(0)
    dist = np.linalg.norm(r, axis=1)
    value, grad = ao[0], ao[1:4]
    ang, pso = [], []
    for i, j in ((1, 2), (2, 0), (0, 1)):
        x = value.T @ (w[:, None] * (r[:, i, None] * grad[j]
                                     - r[:, j, None] * grad[i]))
        ang.append((x - x.T) / 2)
        y = (grad[i] * (w / dist)[:, None]).T @ grad[j]
        pso.append(y - y.T)
    rho = np.sum((value @ mf.make_rdm1()) * value, axis=1)
    dia = EYE * np.sum(w * rho / dist)
    dia = dia - (r * (w * rho / dist**3)[:, None]).T @ r
    return np.array(ang), np.array(pso), ALPHA2_PPM / 2 * dia


def shielding_parts(mf):
    ang, pso, dia = magnetic_integrals(mf)
    occ = mf.mo_occ > 0
    c_occ, c_vir = mf.mo_coeff[:, occ], mf.mo_coeff[:, ~occ]
    gaps = mf.mo_energy[~occ][None, :] - mf.mo_energy[occ][:, None]
    pso_ov = np.array([c_occ.T @ m @ c_vir for m in pso])
    ang_ov = np.array([c_occ.T @ m @ c_vir for m in ang])
    para = -2 * ALPHA2_PPM * np.einsum("xoa,yoa->xy", pso_ov, ang_ov / gaps)
    return dia, para


def shielding(symbols, xyz, xc="pbe", level=1):
    dia, para = shielding_parts(run_scf(symbols, xyz, xc, level))
    return dia + para


def water(r1, r2, degrees):
    h = np.radians(degrees) / 2
    return np.array([[0, 0, 0], [r1 * np.cos(h), r1 * np.sin(h), 0],
                     [r2 * np.cos(h), -r2 * np.sin(h), 0]])


WATER = ["O", "H", "H"]
R1, R2, ANGLE = 0.92, 1.02, 105.0
example_xyz = water(R1, R2, ANGLE)
mf_ex = run_scf(WATER, example_xyz, "pbe", 3)
dia_ex, para_ex = shielding_parts(mf_ex)
sigma_ex = dia_ex + para_ex
n_occ = int(np.sum(mf_ex.mo_occ > 0))
gap_ev = (mf_ex.mo_energy[n_occ] - mf_ex.mo_energy[n_occ - 1]) * HARTREE_EV

# Quadrature integrals against analytic ones (magnitudes; signs by definition)
mol = mf_ex.mol
ang_ex, pso_ex, _ = magnetic_integrals(mf_ex)
with mol.with_common_orig(mol.atom_coord(0)):
    ang_analytic = mol.intor("int1e_cg_irxp", comp=3)
with mol.with_rinv_origin(mol.atom_coord(0)):
    pso_analytic = mol.intor("int1e_prinvxp", comp=3)
    rinv = mol.intor("int1e_rinv")
for grid_m, exact_m in ((ang_ex, ang_analytic), (pso_ex, pso_analytic)):
    diff = np.abs(np.abs(grid_m) - np.abs(exact_m)).max()
    assert diff < 2e-3 * np.abs(exact_m).max()
lamb = ALPHA2_PPM / 3 * np.sum(rinv * mf_ex.make_rdm1())
assert abs(np.trace(dia_ex) / 3 - lamb) < 0.05

# Self-consistent finite magnetic field against the uncoupled orbital sum
FIELD = 0.002
overlap, hcore = mf_ex.get_ovlp(), mf_ex.get_hcore()
para_field = np.zeros((3, 3))
for y in range(3):
    density = mf_ex.make_rdm1()
    for _ in range(3):
        fock = hcore + np.asarray(mf_ex.get_veff(mol, density))
        _, orb = linalg.eigh(fock - 0.5j * FIELD * ang_ex[y], overlap)
        full = 2 * orb[:, :n_occ] @ orb[:, :n_occ].conj().T
        density = np.ascontiguousarray(full.real)
    for x in range(3):
        moment = np.trace(-1j * pso_ex[x] @ full).real
        para_field[x, y] = ALPHA2_PPM * moment / FIELD
field_error = np.abs(para_field - para_ex).max()
assert field_error < 0.03

# Transformation law on a chiral molecule without site symmetry
a, d = np.radians(100.0), np.radians(115.0)
peroxide = np.array([[0, 0, 0], [0, 0, 1.45],
                     [0.97 * np.sin(a), 0, 0.97 * np.cos(a)],
                     [0.97 * np.sin(a) * np.cos(d),
                      0.97 * np.sin(a) * np.sin(d),
                      1.45 - 0.97 * np.cos(a)]])
q_imp = random_orthogonal(-1)
sigma_p = shielding(["O", "O", "H", "H"], peroxide, level=3)
sigma_q = shielding(["O", "O", "H", "H"], peroxide @ q_imp.T, level=3)
law_error = {r: np.linalg.norm(part(r, sigma_q) - rep(r, q_imp)
                               @ part(r, sigma_p)) for r in RANK}
polar_error = np.linalg.norm(part(1, sigma_q) - q_imp @ part(1, sigma_p))
assert max(law_error.values()) < 0.3
assert polar_error > 10 * law_error[1]

# Equal bonds remove the rank 1 part
equal_xyz = water(0.97, 0.97, ANGLE) @ random_orthogonal(1).T
equal_rank1 = np.linalg.norm(part(1, shielding(WATER, equal_xyz, level=3)))
assert equal_rank1 < 0.1

# ------------------------------------------------------------- regression
N_TRAIN, N_TEST = 24, 8
R_RANGE, ANGLE_RANGE = (0.86, 1.08), (95.0, 115.0)
envs, sigmas = [], []
for index in range(N_TRAIN + N_TEST):
    xyz = water(*rng.uniform(*R_RANGE, 2), rng.uniform(*ANGLE_RANGE))
    xyz = xyz @ random_orthogonal(1 if index % 2 else -1).T
    envs.append(xyz[1:] - xyz[0])
    sigmas.append(shielding(WATER, xyz))
des = [describe(e) for e in envs]
train, test = des[:N_TRAIN], des[N_TRAIN:]
des_ex = describe(example_xyz[1:])
q_test = random_orthogonal(-1)
des_ex_moved = describe(example_xyz[1:] @ q_test.T)
turns = [random_orthogonal(1 if i % 3 else -1) for i in range(N_TRAIN)]
train_turned = [describe(e @ q.T) for e, q in zip(envs, turns)]


def rms(x):
    return np.sqrt(np.mean(np.sum(x**2, axis=1)))


size, error, error_small, predicted = {}, {}, {}, {}
model_error = retrain_error = 0.0
for r in RANK:
    data = np.array([part(r, s) for s in sigmas])
    mean = data[:N_TRAIN].mean(0) if r == 0 else np.zeros(2 * r + 1)
    y, y_test = data[:N_TRAIN] - mean, data[N_TRAIN:] - mean
    block = make_block(r)
    out = fit_predict(block, train, y, test + [des_ex, des_ex_moved])
    size[r], error[r] = rms(y_test), rms(out[:N_TEST] - y_test)
    small = data[:8].mean(0) if r == 0 else mean
    guess = fit_predict(block, train[:8], data[:8] - small, test) + small
    error_small[r] = rms(guess - data[N_TRAIN:])
    predicted[r] = out[N_TEST] + mean
    model_error = max(model_error, np.abs(
        out[N_TEST + 1] - rep(r, q_test) @ out[N_TEST]).max())
    y_turned = np.array([rep(r, q) @ t for q, t in zip(turns, y)])
    again = fit_predict(block, train_turned, y_turned, test)
    retrain_error = max(retrain_error, np.abs(again - out[:N_TEST]).max())
    assert error[r] < 0.2 * size[r], (r, error[r], size[r])
    if r == 1:
        wrong = fit_predict(polar_block, train, y, test)
        polar_rms = rms(wrong - y_test)
        swapped = describe(water(R2, R1, ANGLE)[1:])
        equal = describe(equal_xyz[1:])
        pred_swap, pred_equal = fit_predict(block, train, y, [swapped, equal])
assert model_error < 1e-5 and retrain_error < 1e-5
assert polar_rms > 0.95 * size[1]
assert np.allclose(pred_swap, -predicted[1], atol=1e-5)
assert np.abs(pred_equal).max() < 1e-5

sigma_x = shielding(WATER, example_xyz, xc="pbe,", level=3)
sigma_pred = sum(RANK[r].T @ predicted[r] for r in RANK).reshape(3, 3)


def a_z(sigma):
    return (sigma[0, 1] - sigma[1, 0]) / 2


print(f"Radial centres {CENTRES[0]:.2f}, {CENTRES[1]:.2f}; width {WIDTH:.2f} angstrom")
print(f"Invariant length scale {LENGTH:.1f}; ridge {RIDGE:.0e} (no unit)")
print(f"Haar average minus feature formula, max: {haar_error:.1e}")
print(f"Kernel covariance error, max: {kernel_error:.1e}")
print(f"Polar leak of rotation-only average, kernel with odd term, max: {np.abs(polar_leak).max():.4f}")
print(f"Lowest kernel-matrix eigenvalue: {lowest:.1e}")
print(f"Rank 2 feature norm, inversion-symmetric site: {centro_rank2:.4f}")
print(f"Water example: bonds {R1:.2f}, {R2:.2f} angstrom; angle {ANGLE:.0f} deg")
print(f"PBE orbital gap: {gap_ev:.3f} eV")
print(f"Isotropic diamagnetic part: {np.trace(dia_ex)/3:.2f} ppm")
print(f"Isotropic paramagnetic part: {np.trace(para_ex)/3:.2f} ppm")
print(f"Finite field minus orbital sum, max: {field_error:.1e} ppm")
for name, s in (("PBE", sigma_ex), ("Kernel", sigma_pred)):
    print(f"{name} isotropic shielding: {np.trace(s)/3:.2f} ppm")
    print(f"{name} a_z: {a_z(s):.3f} ppm")
    for row, label in zip(s, "xyz"):
        print(f"{name} sigma row {label}: " + " ".join(f"{v + 0.0:9.3f}" for v in row) + " ppm")
print(f"Exchange-only PBE isotropic: {np.trace(sigma_x)/3:.2f} ppm")
print(f"Exchange-only PBE a_z: {a_z(sigma_x):.3f} ppm")
print(f"Correlation shift in this small basis (mostly basis error), isotropic: {np.trace(sigma_ex - sigma_x)/3:.3f} ppm")
print(f"Kernel a_z with bonds exchanged: {pred_swap[2]/np.sqrt(2):.3f} ppm")
print(f"Equal-bond PBE rank 1 norm: {equal_rank1:.1e} ppm")
print(f"H2O2 rank 1 norm: {np.linalg.norm(part(1, sigma_p)):.3f} ppm")
for r in RANK:
    print(f"H2O2 improper image, rank {r} law error: {law_error[r]:.1e} ppm")
print(f"H2O2 rank 1 error if taken as polar: {polar_error:.3f} ppm")
print(f"Training range: bonds {R_RANGE[0]}-{R_RANGE[1]} angstrom, "
      f"angle {ANGLE_RANGE[0]:.0f}-{ANGLE_RANGE[1]:.0f} deg")
print(f"Training molecules {N_TRAIN}, test molecules {N_TEST}")
for r in RANK:
    print(f"Rank {r} test rms size: {size[r]:.3f} ppm (rank 0: about mean)")
    print(f"Rank {r} rms error, 8 / {N_TRAIN} trained: "
          f"{error_small[r]:.3f} / {error[r]:.3f} ppm")
print(f"Rank 1 rms error with polar kernel: {polar_rms:.3f} ppm")
print(f"Model covariance error, max: {model_error:.1e} ppm")
print(f"Change after turning training data, max: {retrain_error:.1e} ppm")
print("ALL CHECKS PASSED")
```

Output:

```
Radial centres 0.80, 1.20; width 0.25 angstrom
Invariant length scale 1.0; ridge 1e-06 (no unit)
Haar average minus feature formula, max: 9.8e-15
Kernel covariance error, max: 8.2e-15
Polar leak of rotation-only average, kernel with odd term, max: 1.8010
Lowest kernel-matrix eigenvalue: -2.0e-16
Rank 2 feature norm, inversion-symmetric site: 1.6857
Water example: bonds 0.92, 1.02 angstrom; angle 105 deg
PBE orbital gap: 6.950 eV
Isotropic diamagnetic part: 415.86 ppm
Isotropic paramagnetic part: -177.14 ppm
Finite field minus orbital sum, max: 2.6e-03 ppm
PBE isotropic shielding: 238.72 ppm
PBE a_z: 2.243 ppm
PBE sigma row x:   214.842   -38.815    -0.000 ppm
PBE sigma row y:   -43.301   270.053    -0.000 ppm
PBE sigma row z:     0.000     0.000   231.275 ppm
Kernel isotropic shielding: 238.79 ppm
Kernel a_z: 2.241 ppm
Kernel sigma row x:   214.924   -38.792     0.000 ppm
Kernel sigma row y:   -43.274   270.163     0.000 ppm
Kernel sigma row z:     0.000     0.000   231.290 ppm
Exchange-only PBE isotropic: 222.62 ppm
Exchange-only PBE a_z: 2.345 ppm
Correlation shift in this small basis (mostly basis error), isotropic: 16.107 ppm
Kernel a_z with bonds exchanged: -2.241 ppm
Equal-bond PBE rank 1 norm: 3.8e-05 ppm
H2O2 rank 1 norm: 32.978 ppm
H2O2 improper image, rank 0 law error: 9.8e-03 ppm
H2O2 improper image, rank 1 law error: 1.6e-03 ppm
H2O2 improper image, rank 2 law error: 8.9e-03 ppm
H2O2 rank 1 error if taken as polar: 65.956 ppm
Training range: bonds 0.86-1.08 angstrom, angle 95-115 deg
Training molecules 24, test molecules 8
Rank 0 test rms size: 87.653 ppm (rank 0: about mean)
Rank 0 rms error, 8 / 24 trained: 7.544 / 0.660 ppm
Rank 1 test rms size: 4.026 ppm (rank 0: about mean)
Rank 1 rms error, 8 / 24 trained: 0.181 / 0.080 ppm
Rank 2 test rms size: 66.051 ppm (rank 0: about mean)
Rank 2 rms error, 8 / 24 trained: 6.122 / 0.865 ppm
Rank 1 rms error with polar kernel: 4.026 ppm
Model covariance error, max: 7.3e-12 ppm
Change after turning training data, max: 2.8e-10 ppm
ALL CHECKS PASSED
```
